# Stress splitting of the stretching line of trigonal hydrogen in silicon: a numerical check

```python
"""
Result under test: the stretch of a trigonal hydrogen centre in silicon shifts
under uniaxial stress sigma (tension positive) by
    sigma * (a + b*(3*cos(theta)**2 - 1)),
theta = angle between stress and the <111> axis of the centre. Hence [100]
stress gives one shifted line and [111] stress gives two lines.
The law is compared with a microscopic model: hydrogen bound to Si (Morse),
repelled by an acceptor, with angular forces from three Si back bonds; the host
follows the elastic strain. Each of the four orientations is relaxed and its
3x3 Hessian diagonalized. Internal units: eV, angstrom, GPa; lines in cm^-1.
"""
import itertools
import numpy as np
from scipy import constants as const

# Rough model parameters
LATTICE = 5.43                      # angstrom
C11, C12, C44 = 166.0, 64.0, 80.0   # GPa
INTERNAL = 0.53                     # internal-strain parameter
OUT_ACC, OUT_SI = 0.40, 0.20        # outward displacements, angstrom
DEPTH, ALPHA, R_SIH = 3.0, 1.3, 1.55   # Morse: eV, 1/angstrom, angstrom
REP, RANGE = 20.0, 0.30             # repulsion: eV, angstrom
K_ANGLE = 4.0                       # eV
LOAD = -0.300                       # GPa, compression

MASS = const.m_p + const.m_e
EV = const.e
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
AXES = BONDS / np.sqrt(3)
EYE = np.eye(3)
ZERO = np.zeros((3, 3))
PER_CM = const.h * const.c * 100 / EV    # eV per cm^-1


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def uniaxial(direction, size):
    s = unit(direction)
    return size * np.outer(s, s)


def strain(stress):
    trace = np.trace(stress) / (C11 + 2 * C12)
    e = stress / (2 * C44)
    for i in range(3):
        e[i, i] = (stress[i, i] - C12 * trace) / (C11 - C12)
    return e


def host(site, stress):
    """Acceptor position, Si position, unit vectors of the Si back bonds."""
    e = strain(stress)
    f = EYE + e
    inner = -INTERNAL * LATTICE / 2 * np.array([e[1, 2], e[2, 0], e[0, 1]])
    acceptor = f @ (-OUT_ACC * AXES[site])
    silicon = f @ (LATTICE / 4 * BONDS[site] + OUT_SI * AXES[site]) + inner
    back = []
    for k in range(4):
        if k != site:
            outer = f @ (LATTICE / 4 * (BONDS[site] - BONDS[k]))
            back.append(unit(outer - silicon))
    return acceptor, silicon, np.array(back)


def energy(r, frame):
    acceptor, silicon, back = frame
    d = np.linalg.norm(r - silicon)
    cosines = back @ ((r - silicon) / d)
    morse = DEPTH * (1 - np.exp(-ALPHA * (d - R_SIH)))**2
    repulsion = REP * np.exp(-np.linalg.norm(r - acceptor) / RANGE)
    return morse + repulsion + K_ANGLE / 2 * np.sum((cosines + 1 / 3)**2)


def gradient(r, frame):
    acceptor, silicon, back = frame
    d = np.linalg.norm(r - silicon)
    u = (r - silicon) / d
    x = np.exp(-ALPHA * (d - R_SIH))
    g = 2 * DEPTH * ALPHA * x * (1 - x) * u
    q = np.linalg.norm(r - acceptor)
    g = g - REP / RANGE * np.exp(-q / RANGE) * (r - acceptor) / q
    cosines = back @ u
    return g + K_ANGLE / d * ((cosines + 1 / 3) @ (back - np.outer(cosines, u)))


def hessian(r, frame, h=1e-3):
    k = np.array([(gradient(r + h * v, frame) - gradient(r - h * v, frame))
                  / (2 * h) for v in EYE])
    return (k + k.T) / 2


def modes(site, stress):
    """Wavenumbers (two bends, stretch), stretch vector, position, Hessian."""
    frame = host(site, stress)
    r = frame[1] - 1.5 * AXES[site]
    for _ in range(30):
        step = np.linalg.solve(hessian(r, frame), gradient(r, frame))
        r = r - step
        if np.linalg.norm(step) < 1e-13:
            break
    assert np.linalg.norm(gradient(r, frame)) < 1e-10
    k = hessian(r, frame)
    w, v = np.linalg.eigh(k)
    assert w[0] > 0, "hydrogen must sit in a true minimum"
    nu = np.sqrt(w * EV / 1e-20 / MASS) / (2 * np.pi * const.c * 100)
    e = v[:, 2] * np.sign(v[:, 2] @ (frame[0] - frame[1]))
    return nu, e, r, k


def stretch(stress):
    return np.array([modes(s, stress)[0][2] for s in range(4)])


def fundamental(site, stress, dx=0.02):
    """0->1 line of the one-dimensional cut along the stretch, cm^-1."""
    _, e, r, _ = modes(site, stress)
    frame = host(site, stress)
    x = np.arange(-0.46, 0.661, dx)
    n = np.arange(len(x))
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    t = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
    t = t * const.hbar**2 / (2 * MASS) / EV * 1e20 / dx**2
    levels = np.linalg.eigvalsh(
        t + np.diag([energy(r + y * e, frame) for y in x]))
    return (levels[1] - levels[0]) / PER_CM


def count(values, tol=1e-5):
    return 1 + int(np.sum(np.diff(np.sort(np.ravel(values))) > tol))


# Analytic gradient against the energy, at a point off the axis
frame0 = host(0, uniaxial([1, 2, 3], 0.5))
point = frame0[1] - 1.45 * AXES[0] + np.array([0.05, -0.08, 0.02])
numeric = np.array([(energy(point + 1e-4 * v, frame0)
                     - energy(point - 1e-4 * v, frame0)) / 2e-4 for v in EYE])
assert np.allclose(numeric, gradient(point, frame0), atol=1e-5)

# Site group: signed permutations that map the four bonds onto themselves
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        op = np.diag(signs) @ EYE[list(perm)]
        if all(any(np.allclose(op @ b, c) for c in BONDS) for b in BONDS):
            group.append(op)
assert len(group) == 24


def orbit_count(direction):
    tensor = uniaxial(direction, 1.0)
    keep = [g for g in group if np.allclose(g @ tensor @ g.T, tensor)]
    orbits = {frozenset(int(np.argmax(BONDS @ (g @ b))) for g in keep)
              for b in BONDS}
    return len(orbits)


# A random symmetric tensor averaged over the centre's group has two constants
rng = np.random.default_rng(4)
raw = rng.normal(size=(3, 3))
raw = raw + raw.T
own = [g for g in group if np.allclose(g @ BONDS[0], BONDS[0])]
mean = sum(g @ raw @ g.T for g in own) / len(own)
assert len(own) == 6
assert np.ptp(np.diag(mean)) < 1e-12
assert np.ptp(mean[np.triu_indices(3, 1)]) < 1e-12

# Number of lines in the model against the number of orbits
directions = {"[100]": [1, 0, 0], "[111]": [1, 1, 1], "[110]": [1, 1, 0],
              "[112]": [1, 1, 2], "[123]": [1, 2, 3]}
line_counts = {}
for name, d in directions.items():
    line_counts[name] = count(stretch(uniaxial(d, LOAD)))
    assert line_counts[name] == orbit_count(d), name
strong_spread = np.ptp(stretch(uniaxial([1, 0, 0], -2.0)))
assert strong_spread < 1e-6      # no [100] splitting beyond linear order

# Constants a, b from triaxial stress and pure shear, then tested on uniaxial
H = 0.01


def slope(tensor):
    return (stretch(H * tensor) - stretch(-H * tensor)) / (2 * H)


a = slope(EYE)[0] / 3
shear = np.zeros((3, 3))
shear[0, 1] = shear[1, 0] = 1.0
b = slope(shear)[0] / 2
for d in directions.values():
    law = a + b * (3 * (AXES @ unit(d))**2 - 1)
    assert np.allclose(slope(uniaxial(d, 1.0)), law, atol=1e-3)
assert abs(a) > 0.1 and abs(b) > 0.1

# Traceless part of [100] stress: no linear stretch shift, but the bend splits
traceless = np.diag([2.0, -1.0, -1.0]) / 3
assert np.max(np.abs(slope(traceless))) < 1e-3
free = modes(0, ZERO)
nu0 = free[0][2]
assert abs(free[0][1] - free[0][0]) < 1e-5
s100, s111 = uniaxial([1, 0, 0], LOAD), uniaxial([1, 1, 1], LOAD)
m100 = [modes(s, s100) for s in range(4)]
m111 = [modes(s, s111) for s in range(4)]
bend100 = np.array([m[0][:2] for m in m100])
bend111 = np.array([m[0][:2] for m in m111])
bend_split = bend100[0, 1] - bend100[0, 0]
only_traceless = modes(0, LOAD * traceless)[0]
assert only_traceless[1] - only_traceless[0] > 1e-3
assert count(bend100) == 2 and count(bend111) == 3

# Anharmonic formula: direct part plus part from the moved equilibrium
_, e0, r0, k0 = free
plus = host(0, uniaxial([1, 1, 1], H))
minus = host(0, uniaxial([1, 1, 1], -H))
base = host(0, ZERO)
force = (gradient(r0, plus) - gradient(r0, minus)) / (2 * H)
move = -np.linalg.solve(k0, force)
direct = (hessian(r0, plus) - hessian(r0, minus)) / (2 * H)
moved = (hessian(r0 + H * move, base) - hessian(r0 - H * move, base)) / (2 * H)
k_stretch = e0 @ k0 @ e0
part_direct = nu0 * (e0 @ direct @ e0) / (2 * k_stretch)
part_moved = nu0 * (e0 @ moved @ e0) / (2 * k_stretch)
slope_par = slope(uniaxial([1, 1, 1], 1.0))[0]
assert abs(part_direct + part_moved - slope_par) < 2e-3

# Polarized intensities from the computed stretch vectors


def intensities(results, direction):
    p = np.array([(m[1] @ unit(direction))**2 for m in results])
    return p, (1 - p) / 2


par, perp = intensities(m111, [1, 1, 1])
par100, perp100 = intensities(m100, [1, 0, 0])
assert np.allclose([par[0], par[1:].sum()], [1, 1 / 3], atol=0.02)
assert np.allclose([perp[0], perp[1:].sum()], [0, 4 / 3], atol=0.02)
assert np.allclose([par100.sum(), perp100.sum()], 4 / 3, atol=0.02)

# Main lines
v100 = np.array([m[0][2] for m in m100])
v111 = np.array([m[0][2] for m in m111])
split = v111[0] - v111[1]
nonlinear = max(
    np.max(np.abs(stretch(uniaxial(d, LOAD)) - nu0
                  - LOAD * (a + b * (3 * (AXES @ unit(d))**2 - 1))))
    for d in directions.values())
assert nonlinear < 0.1 * abs(split)

# Quantum 0->1 line of the one-dimensional cut
q0 = fundamental(0, ZERO)
assert abs(q0 - fundamental(0, ZERO, 0.014)) < 0.01
q100 = np.array([fundamental(s, s100) for s in range(4)])
q111 = np.array([fundamental(s, s111) for s in range(4)])
assert count(q100, 1e-4) == 1 and count(q111, 1e-4) == 2

# Misalignment of the [100] load towards [010]
tilt = np.radians(2.0)
tilted = stretch(uniaxial([np.cos(tilt), np.sin(tilt), 0], LOAD))
false_split = np.ptp(tilted)
false_law = abs(2 * b * LOAD * np.sin(2 * tilt))
assert abs(false_split - false_law) < 0.03 * false_law

# Hopping, tunnelling and alignment: rough estimates. The tunnelling formula
# takes a cusped barrier from the well bottom and leaves out zero-point energy,
# so for hydrogen alone it comes out too small by a large factor. The hop rates
# count only hops over the barrier, not tunnelling, which matters at low
# temperature.
BARRIER, ATTEMPT, VOLUME = 0.20, 1e13, 5.0     # eV, 1/s, angstrom^3
kb = const.k / EV
rate60, rate300 = [ATTEMPT * np.exp(-BARRIER / (kb * t)) for t in (60, 300)]
width300 = rate300 / (2 * np.pi * const.c * 100)
path = np.linalg.norm(r0 - modes(1, ZERO)[2])
kappa = np.sqrt(2 * MASS * BARRIER * EV) / const.hbar * 1e-10
tunnel = free[0][0] / np.pi * np.exp(-np.pi / 4 * kappa * path)
align = abs(LOAD) * 1e9 * VOLUME * 1e-30 / EV
boltzmann = np.exp(align / (kb * 60))

print(f"Elastic constants C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Lattice constant: {LATTICE:.2f} angstrom; internal strain {INTERNAL}")
print(f"Outward shifts acceptor, Si: {OUT_ACC:.2f}, {OUT_SI:.2f} angstrom")
print(f"Morse depth, exponent, length: {DEPTH} eV, {ALPHA} /A, {R_SIH} A")
print(f"Repulsion: {REP} eV, range {RANGE} A; angular constant {K_ANGLE} eV")
print(f"Applied stress (minus = compression): {LOAD*1000:.0f} MPa")
print(f"Relaxed Si-H length: {np.linalg.norm(r0-base[1]):.3f} angstrom")
print(f"Relaxed acceptor-H length: {np.linalg.norm(r0-base[0]):.3f} angstrom")
print(f"Stretch force constant: {k_stretch:.2f} eV/angstrom^2")
print(f"Unstressed harmonic stretch: {nu0:.2f} cm^-1")
print(f"Unstressed harmonic bend (twofold): {free[0][0]:.2f} cm^-1")
print(f"Constant a: {a:.3f} cm^-1/GPa")
print(f"Constant b: {b:.3f} cm^-1/GPa")
for label, vals in (("[100]", v100), ("[111]", v111)):
    print(f"{label} shifts of the four centres: "
          + ", ".join(f"{v-nu0:.3f}" for v in vals) + " cm^-1")
print(f"[111] splitting, single minus triple: {split:.3f} cm^-1")
print(f"[111] splitting from 8*b*sigma/3: {8*b*LOAD/3:.3f} cm^-1")
print(f"[111] mean shift of four centres: {v111.mean()-nu0:.3f} cm^-1")
print("Lines found: " + ", ".join(f"{k} {v}" for k, v in line_counts.items()))
print(f"[100] spread at 2000 MPa below 1e-6 cm^-1: {strong_spread < 1e-6}")
print(f"[100] bend splitting in each centre: {bend_split:.3f} cm^-1")
print(f"Bend lines for [100], [111]: {count(bend100)}, {count(bend111)}")
print(f"Axial slope, direct part: {part_direct:.3f} cm^-1/GPa")
print(f"Axial slope, moved-hydrogen part: {part_moved:.3f} cm^-1/GPa")
print(f"Axial slope, full relaxation: {slope_par:.3f} cm^-1/GPa")
print(f"[111] parallel intensity single, triple: {par[0]:.3f}, "
      f"{par[1:].sum():.3f} (relative)")
print(f"[111] perpendicular intensity single, triple: {perp[0]:.3f}, "
      f"{perp[1:].sum():.3f} (relative)")
print(f"[100] parallel, perpendicular intensity: {par100.sum():.3f}, "
      f"{perp100.sum():.3f} (relative)")
print(f"Largest departure from linear law: {nonlinear:.4f} cm^-1")
print(f"Quantum 0-1 stretch, 1D cut, no stress: {q0:.2f} cm^-1")
print(f"Quantum [100] shift, 1D cut: {q100[0]-q0:.3f} cm^-1")
print(f"Quantum [111] splitting, 1D cut: {q111[0]-q111[1]:.3f} cm^-1")
print(f"False [100] splitting, 2 degree tilt: {false_split:.3f} cm^-1")
print(f"Same from 2*b*sigma*sin(2*tilt): {false_law:.3f} cm^-1")
print(f"Stress for 1 cm^-1 [111] splitting: {1000*3/(8*abs(b)):.0f} MPa")
print(f"Assumed hop barrier, attempt rate: {BARRIER:.2f} eV, {ATTEMPT:.0e} /s")
print(f"Over-barrier hop rate at 60 K, 300 K: {rate60:.1e}, {rate300:.1e} /s")
print(f"Single-line hop half-width at 300 K: {width300:.3f} cm^-1")
print(f"Tunnelling path between orientations: {path:.2f} angstrom")
print(f"Hydrogen-only tunnelling, crude underestimate: {tunnel:.1e} cm^-1")
print(f"Assumed anisotropic volume: {VOLUME:.0f} angstrom^3")
print(f"[111] orientation energy difference: {align*1000:.1f} meV")
print(f"Equilibrium population factor at 60 K: {boltzmann:.1f}")
print("success")
```

Running it gives:

```
Elastic constants C11, C12, C44: 166, 64, 80 GPa
Lattice constant: 5.43 angstrom; internal strain 0.53
Outward shifts acceptor, Si: 0.40, 0.20 angstrom
Morse depth, exponent, length: 3.0 eV, 1.3 /A, 1.55 A
Repulsion: 20.0 eV, range 0.3 A; angular constant 4.0 eV
Applied stress (minus = compression): -300 MPa
Relaxed Si-H length: 1.502 angstrom
Relaxed acceptor-H length: 1.449 angstrom
Stretch force constant: 13.95 eV/angstrom^2
Unstressed harmonic stretch: 1940.01 cm^-1
Unstressed harmonic bend (twofold): 710.58 cm^-1
Constant a: -2.553 cm^-1/GPa
Constant b: -2.711 cm^-1/GPa
[100] shifts of the four centres: 0.738, 0.738, 0.738, 0.738 cm^-1
[111] shifts of the four centres: 2.400, 0.213, 0.213, 0.213 cm^-1
[111] splitting, single minus triple: 2.188 cm^-1
[111] splitting from 8*b*sigma/3: 2.169 cm^-1
[111] mean shift of four centres: 0.760 cm^-1
Lines found: [100] 1, [111] 2, [110] 2, [112] 3, [123] 4
[100] spread at 2000 MPa below 1e-6 cm^-1: True
[100] bend splitting in each centre: 1.612 cm^-1
Bend lines for [100], [111]: 2, 3
Axial slope, direct part: -27.335 cm^-1/GPa
Axial slope, moved-hydrogen part: 19.361 cm^-1/GPa
Axial slope, full relaxation: -7.975 cm^-1/GPa
[111] parallel intensity single, triple: 1.000, 0.334 (relative)
[111] perpendicular intensity single, triple: 0.000, 1.333 (relative)
[100] parallel, perpendicular intensity: 1.336, 1.332 (relative)
Largest departure from linear law: 0.0275 cm^-1
Quantum 0-1 stretch, 1D cut, no stress: 1933.43 cm^-1
Quantum [100] shift, 1D cut: 0.816 cm^-1
Quantum [111] splitting, 1D cut: 2.420 cm^-1
False [100] splitting, 2 degree tilt: 0.112 cm^-1
Same from 2*b*sigma*sin(2*tilt): 0.113 cm^-1
Stress for 1 cm^-1 [111] splitting: 138 MPa
Assumed hop barrier, attempt rate: 0.20 eV, 1e+13 /s
Over-barrier hop rate at 60 K, 300 K: 1.6e-04, 4.4e+09 /s
Single-line hop half-width at 300 K: 0.023 cm^-1
Tunnelling path between orientations: 1.71 angstrom
Hydrogen-only tunnelling, crude underestimate: 4.1e-04 cm^-1
Assumed anisotropic volume: 5 angstrom^3
[111] orientation energy difference: 9.4 meV
Equilibrium population factor at 60 K: 6.1
success
```
